**Direct and phonon-assisted Auger recombination in a two-band model**

The program tests that direct recombination of two electrons and a hole has the activation energy $E_a=E_gm_c/(m_c+m_v)$, while the phonon-assisted process has no such activation. Here $E_g$ is the gap, $m_c$ and $m_v$ are the electron and hole masses, and $J$ is the Auger coefficient divided by $2\pi\lambda^2$, with $\lambda$ the strength of a local Auger interaction. It asserts that constrained minimization over all momenta reproduces the thresholds, including those for a second conduction band, and that Monte Carlo sampling reproduces the direct coefficient at two gaps. A second-quantized Hamiltonian confirms the phonon-assisted amplitude and the cancellation of the surviving electron's two paths, both for initial carriers at rest. Further assertions cover the density of final states, the small-phonon-energy law, the effect of thermal motion and the effective activation energies. For the model parameters at 300 K and a gap of 0.25 Ry, the output gives a phonon-assisted coefficient about four million times the direct one. With the initial carriers of the phonon-assisted process taken at rest, the two coefficients are equal at a gap of about 0.086 Ry, or 1.2 eV.

## Verification by program

```python
"""
Result under test: direct eeh Auger recombination in parabolic bands has the
activation energy E_a = gap*mc/(mc+mv), whereas the phonon-assisted process is
not activated and falls only as a power of the gap, so it wins at wide gaps.

Rydberg atomic units: hbar = 1, kinetic energy = k^2/m, m in free-electron masses.
mc, mv        conduction and valence (hole) masses
gap, omega    band gap and phonon energy (Ry);  temp = k_B T (Ry)
gc, gv        phonon coupling of the two band edges (Ry bohr^1.5); holes feel -gv
J             reduced Auger coefficient C/(2 pi lambda^2) in 1/Ry, where lambda
              is the strength of a local Auger interaction
Particles: surviving electron a, recombining electron b, hole h.
"""
import numpy as np
from scipy import constants, integrate, optimize, stats

mc, mv = 0.2, 0.8
gap0, omega0 = 0.25, 0.004
gc, gv = 0.1, -0.1
kelvin = 300.0
rydberg_ev = constants.value("Rydberg constant times hc in eV")
temp0 = constants.k * kelvin / (constants.e * rydberg_ev)
total_mass = 2 * mc + mv
mu = mc / mv
rng = np.random.default_rng(7)


# ---------- thresholds by constrained minimization over nine components ----------
def minimum_kinetic_energy(masses, final_mass, release):
    """Least initial kinetic energy with release + K = P^2/final_mass."""
    masses = np.array(masses)
    scale = abs(release)
    root = np.sqrt(masses / final_mass)

    def kinetic(x):
        return np.sum(x**2)

    def mismatch(x):
        total = root @ x.reshape(3, 3)
        return release / scale + np.sum(x**2) - total @ total

    best, best_x = np.inf, None
    for _ in range(10):
        sol = optimize.minimize(kinetic, rng.normal(size=9), method="SLSQP",
                                constraints={"type": "eq", "fun": mismatch},
                                options={"ftol": 1e-13, "maxiter": 500})
        if abs(mismatch(sol.x)) < 1e-7 and sol.fun < best:
            best, best_x = sol.fun, sol.x.reshape(3, 3)
    assert best_x is not None
    velocities = best_x / np.sqrt(masses)[:, None]
    return best * scale, velocities


activation = gap0 * mc / (mc + mv)
activation_hhe = gap0 * mv / (mc + mv)
found_eeh, velocity = minimum_kinetic_energy([mc, mc, mv], mc, gap0)
found_hhe, _ = minimum_kinetic_energy([mv, mv, mc], mv, gap0)
assert abs(found_eeh / activation - 1) < 1e-5
assert abs(found_hhe / activation_hhe - 1) < 1e-5
# flat minimum: velocities are less sharply determined than the energy
assert np.max(np.abs(velocity - velocity[0])) < 2e-3 * np.linalg.norm(velocity[0])

second_mass, offset_low, offset_high = 0.4, 0.20, 0.26
second_low = (gap0 - offset_low) * second_mass / (total_mass - second_mass)
second_high = offset_high - gap0
found_low, _ = minimum_kinetic_energy([mc, mc, mv], second_mass, gap0 - offset_low)
found_high, _ = minimum_kinetic_energy([mc, mc, mv], second_mass, gap0 - offset_high)
assert abs(found_low / second_low - 1) < 1e-5
assert abs(found_high / second_high - 1) < 1e-5


# ---------- direct process ----------
def direct_J(gap, temp):
    r = (mc + mv) / mc
    ea = gap / r
    integral = integrate.quad(
        lambda u: np.sqrt(ea + temp * u) * u**2 * np.exp(-(1 + r) * u),
        0, np.inf, epsabs=0, epsrel=1e-10)[0]
    return np.exp(-ea / temp) * r**2 * integral / (np.sqrt(np.pi) * temp**1.5)


def direct_J_leading(gap, temp):
    r = (mc + mv) / mc
    ea = gap / r
    return (2 * r**2 / (np.sqrt(np.pi) * (1 + r)**3)
            * np.sqrt(ea) * temp**-1.5 * np.exp(-ea / temp))


def direct_J_sampled(gap, temp, count=1_000_000):
    """Boltzmann average of the energy delta function; the overall momentum
    scale is integrated exactly, the direction in nine dimensions is sampled."""
    z = rng.normal(size=(count, 3, 3))
    total = np.einsum("i,nij->nj", np.sqrt([mc, mc, mv]), z)
    f = np.sum(total**2, axis=1) / (mc * np.sum(z**2, axis=(1, 2)))
    values = np.zeros(count)
    open_channel = f > 1
    excess = f[open_channel] - 1
    values[open_channel] = stats.gamma.pdf(gap / excess, 4.5, scale=temp) / excess
    return values.mean(), values.std() / np.sqrt(count)


sample_gap = 0.10
for g in (0.05, sample_gap):
    sampled, error = direct_J_sampled(g, temp0)
    assert error / sampled < 0.02
    assert abs(sampled - direct_J(g, temp0)) < 5 * error
assert abs(direct_J_leading(gap0, temp0) / direct_J(gap0, temp0) - 1) < 0.02


# ---------- phonon-assisted process, carriers at the band edges ----------
def occupation(omega, temp):
    return 1 / np.expm1(omega / temp)


def edge_amplitude(gap, sign, omega=omega0):
    """sign = +1 emission, -1 absorption; the factor lambda is removed."""
    eps = gap - sign * omega
    return -gc / gap + gv / (mu * eps + sign * omega)


def final_density(eps):
    return mc**1.5 * np.sqrt(eps) / (4 * np.pi**2)


def phonon_parts(gap, temp, omega=omega0):
    n = occupation(omega, temp)
    return [w * edge_amplitude(gap, s, omega)**2 * final_density(gap - s * omega)
            for s, w in ((1, n + 1), (-1, n))]


def phonon_J(gap, temp, omega=omega0):
    return sum(phonon_parts(gap, temp, omega))


def phonon_J_small_omega(gap, temp, omega=omega0):
    n = occupation(omega, temp)
    return ((2 * n + 1) * mc**1.5 * (gc - gv * mv / mc)**2
            / (4 * np.pi**2 * gap**1.5))


def many_body_amplitude(gap, sign, g_a, g_b, g_val):
    """Second-order amplitude from a second-quantized Hamiltonian with momenta
    0 and q for a, b, h and one phonon mode; no path is put in by hand."""
    lower, z, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)

    def chain(mats):
        out = np.eye(1)
        for m in mats:
            out = np.kron(out, m)
        return out

    ops = [chain([z] * j + [lower] + [one] * (6 - j)) for j in range(6)]
    a, b, h = ops[0:2], ops[2:4], ops[4:6]
    flip = chain([one] * 6 + [np.array([[0., 1.], [1., 0.]])])
    number = chain([one] * 6 + [np.diag([0., 1.])])
    kin = gap - sign * omega0
    energy = np.diag(kin * (a[1].T @ a[1] + b[1].T @ b[1])
                     + kin * mc / mv * h[1].T @ h[1]
                     + gap * (h[0].T @ h[0] + h[1].T @ h[1]) + omega0 * number)
    auger = sum(a[i + j + k].T @ a[i] @ b[j] @ h[k]
                for i in (0, 1) for j in (0, 1) for k in (0, 1) if i + j + k < 2)
    scatter = flip @ (g_a * a[1].T @ a[0] + g_b * b[1].T @ b[0]
                      - g_val * h[1].T @ h[0])
    coupling = auger + scatter
    empty = np.zeros(128)
    empty[0] = 1.0
    no_phonon_change = np.eye(128) if sign == 1 else flip
    start = no_phonon_change @ (a[0].T @ b[0].T @ h[0].T @ empty)
    end = flip @ no_phonon_change @ (a[1].T @ empty)
    e_start, e_end = energy @ start**2, energy @ end**2
    assert abs(e_start - e_end) < 1e-12
    virtual = coupling @ start
    used = np.abs(virtual) > 0
    virtual[used] /= e_start - energy[used]
    return end @ coupling @ virtual


for s in (1, -1):
    full = abs(many_body_amplitude(gap0, s, gc, gc, gv))
    assert abs(full / abs(edge_amplitude(gap0, s)) - 1) < 1e-10
    assert abs(many_body_amplitude(gap0, s, gc, 0, 0)) < 1e-10
survivor_only = abs(many_body_amplitude(gap0, 1, gc, 0, 0))

# density of final states from an explicit momentum grid, Gaussian delta function
step, width = 0.006, 0.02
axis = np.arange(-50, 51) * step
q2 = (axis[:, None, None]**2 + axis[None, :, None]**2 + axis[None, None, :]**2)
eps0 = gap0 - omega0
grid_density = (np.exp(-(eps0 - q2 / mc)**2 / (2 * width**2)).sum()
                / (width * np.sqrt(2 * np.pi)) * (step / (2 * np.pi))**3)
assert abs(grid_density / final_density(eps0) - 1) < 3e-3  # finite delta width

assert abs(phonon_J(gap0, temp0, 1e-7) / phonon_J_small_omega(gap0, temp0, 1e-7)
           - 1) < 1e-3


# ---------- phonon-assisted process with moving, thermal carriers ----------
half = rng.normal(size=(150_000, 3, 3))
thermal_z = np.concatenate([half, -half])


def phonon_J_thermal(gap, temp):
    k = thermal_z * np.sqrt(np.array([mc, mc, mv]) * temp / 2)[None, :, None]
    ka, kb, kh = k[:, 0], k[:, 1], k[:, 2]
    total = ka + kb + kh

    def sq(v):
        return np.sum(v**2, axis=1)

    kinetic = (sq(ka) + sq(kb)) / mc + sq(kh) / mv
    n = occupation(omega0, temp)
    result = 0.0
    for s, weight in ((1, n + 1), (-1, n)):
        eps = gap + kinetic - s * omega0
        final = np.zeros_like(total)
        final[:, 2] = np.sqrt(mc * eps)
        kick = final - total
        after = gap + kinetic - sq(total) / mc
        on_a = (sq(ka) - sq(ka + kick)) / mc - s * omega0
        on_b = (sq(kb) - sq(kb + kick)) / mc - s * omega0
        on_h = (sq(kh) - sq(kh + kick)) / mv - s * omega0
        amp = gc / after + gc / on_a + gc / on_b - gv / on_h
        result += weight * np.mean(amp**2 * final_density(eps))
    return result


thermal_factor = phonon_J_thermal(gap0, temp0) / phonon_J(gap0, temp0)
cold_factor = phonon_J_thermal(gap0, temp0 / 16) / phonon_J(gap0, temp0 / 16)
assert abs(cold_factor - 1) < 0.03
assert 0.5 < thermal_factor < 2.0


# ---------- effective activation energies, gap law, crossover ----------
def effective_activation(func):
    d = 1e-3
    up, down = func(gap0, temp0 * (1 + d)), func(gap0, temp0 * (1 - d))
    return temp0 * np.log(up / down) / (2 * d)


act_direct = effective_activation(direct_J)
act_phonon = effective_activation(phonon_J)
assert abs(act_direct - (activation - 1.5 * temp0)) < 0.1 * temp0
assert 0 < act_phonon < omega0

gap_slope = np.log(phonon_J(gap0 * 1.001, temp0) / phonon_J(gap0 * 0.999, temp0)) \
    / np.log(1.001 / 0.999)


def crossover(strength):
    return optimize.brentq(
        lambda g: np.log(strength * phonon_J(g, temp0) / direct_J(g, temp0)),
        0.03, 0.30)


cross = crossover(1.0)
cross_weak, cross_strong = crossover(0.5), crossover(2.0)
table_gaps = [0.05, 0.10, 0.15, 0.20, 0.25, 0.30]
ratios = [phonon_J(g, temp0) / direct_J(g, temp0) for g in table_gaps]
assert all(x < y for x, y in zip(ratios, ratios[1:]))
assert ratios[0] < 1 < ratios[-1]

emission, absorption = phonon_parts(gap0, temp0)
print(f"masses mc, mv: {mc}, {mv} free-electron masses")
print(f"gap: {gap0} Ry; phonon energy: {omega0} Ry")
print(f"couplings gc, gv: {gc}, {gv} Ry bohr^1.5")
print(f"temperature: {kelvin:.0f} K; k_B T = {temp0:.6f} Ry")
print(f"eeh activation, formula: {activation:.6f} Ry")
print(f"eeh activation, minimization: {found_eeh:.6f} Ry")
print(f"hhe activation, formula: {activation_hhe:.6f} Ry")
print(f"hhe activation, minimization: {found_hhe:.6f} Ry")
print(f"eeh activation / k_B T: {activation / temp0:.3f}")
threshold_k = np.sqrt(gap0 * mc * total_mass / (total_mass - mc))
print(f"hot-electron momentum at direct threshold: {threshold_k:.4f} 1/bohr")
print(f"phonon momentum, emission: {np.sqrt(mc * eps0):.4f} 1/bohr")
print(f"second band mass: {second_mass} free-electron masses")
print(f"threshold, second band offset {offset_low:.2f} Ry: {found_low:.6f} Ry")
print(f"threshold, second band offset {offset_high:.2f} Ry: {found_high:.6f} Ry")
print(f"sampled direct J at gap {sample_gap:.2f} Ry: {sampled:.5f} 1/Ry")
print(f"standard error of that sample: {error:.5f} 1/Ry")
print(f"integral direct J at that gap: {direct_J(sample_gap, temp0):.5f} 1/Ry")
print(f"direct J, integral: {direct_J(gap0, temp0):.4e} 1/Ry")
print(f"direct J, leading formula: {direct_J_leading(gap0, temp0):.4e} 1/Ry")
print(f"phonon occupation: {occupation(omega0, temp0):.4f}")
print(f"amplitude A, emission: {edge_amplitude(gap0, 1):.4f} bohr^1.5")
print(f"amplitude A, absorption: {edge_amplitude(gap0, -1):.4f} bohr^1.5")
print(f"|A| if only survivor couples: {survivor_only:.1e} bohr^1.5")
print(f"final-state density, formula: {final_density(eps0):.6e} 1/(Ry bohr^3)")
print(f"final-state density, grid: {grid_density:.6e} 1/(Ry bohr^3)")
print(f"phonon J, emission part: {emission:.4e} 1/Ry")
print(f"phonon J, absorption part: {absorption:.4e} 1/Ry")
print(f"phonon J, total: {phonon_J(gap0, temp0):.4e} 1/Ry")
print(f"phonon J, small-omega law: {phonon_J_small_omega(gap0, temp0):.4e} 1/Ry")
print(f"phonon J, zero-temperature limit: {phonon_J(gap0, 1e-5):.4e} 1/Ry")
print(f"thermal/band-edge phonon J at {kelvin:.0f} K: {thermal_factor:.4f}")
print(f"thermal/band-edge phonon J at {kelvin / 16:.2f} K: {cold_factor:.4f}")
print(f"effective activation, direct: {act_direct:.6f} Ry")
print(f"effective activation, phonon-assisted: {act_phonon:.6f} Ry")
print(f"d ln(phonon J)/d ln(gap): {gap_slope:.3f}")
print("gap (Ry) | direct J (1/Ry) | phonon J (1/Ry) | phonon/direct")
for g, ratio in zip(table_gaps, ratios):
    print(f"{g:.2f} | {direct_J(g, temp0):.3e} | {phonon_J(g, temp0):.3e}"
          f" | {ratio:.3e}")
print(f"crossover gap: {cross:.4f} Ry = {cross * rydberg_ev:.3f} eV")
print(f"activation / k_B T at crossover: {cross * mc / (mc + mv) / temp0:.3f}")
print(f"crossover gap, phonon J halved: {cross_weak:.4f} Ry")
print(f"crossover gap, phonon J doubled: {cross_strong:.4f} Ry")
print("ALL CHECKS PASSED")
```

Output:

```
masses mc, mv: 0.2, 0.8 free-electron masses
gap: 0.25 Ry; phonon energy: 0.004 Ry
couplings gc, gv: 0.1, -0.1 Ry bohr^1.5
temperature: 300 K; k_B T = 0.001900 Ry
eeh activation, formula: 0.050000 Ry
eeh activation, minimization: 0.050000 Ry
hhe activation, formula: 0.200000 Ry
hhe activation, minimization: 0.200000 Ry
eeh activation / k_B T: 26.315
hot-electron momentum at direct threshold: 0.2449 1/bohr
phonon momentum, emission: 0.2218 1/bohr
second band mass: 0.4 free-electron masses
threshold, second band offset 0.20 Ry: 0.025000 Ry
threshold, second band offset 0.26 Ry: 0.010000 Ry
sampled direct J at gap 0.10 Ry: 0.00615 1/Ry
standard error of that sample: 0.00004 1/Ry
integral direct J at that gap: 0.00612 1/Ry
direct J, integral: 1.3276e-09 1/Ry
direct J, leading formula: 1.3152e-09 1/Ry
phonon occupation: 0.1387
amplitude A, emission: -1.9267 bohr^1.5
amplitude A, absorption: -2.0807 bohr^1.5
|A| if only survivor couples: 0.0e+00 bohr^1.5
final-state density, formula: 1.123706e-03 1/(Ry bohr^3)
final-state density, grid: 1.122772e-03 1/(Ry bohr^3)
phonon J, emission part: 4.7502e-03 1/Ry
phonon J, absorption part: 6.8575e-04 1/Ry
phonon J, total: 5.4359e-03 1/Ry
phonon J, small-omega law: 5.7884e-03 1/Ry
phonon J, zero-temperature limit: 4.1715e-03 1/Ry
thermal/band-edge phonon J at 300 K: 1.0750
thermal/band-edge phonon J at 18.75 K: 1.0040
effective activation, direct: 0.047168 Ry
effective activation, phonon-assisted: 0.001060 Ry
d ln(phonon J)/d ln(gap): -1.441
gap (Ry) | direct J (1/Ry) | phonon J (1/Ry) | phonon/direct
0.05 | 8.545e-01 | 5.098e-02 | 5.967e-02
0.10 | 6.124e-03 | 1.982e-02 | 3.237e+00
0.15 | 3.856e-05 | 1.126e-02 | 2.920e+02
0.20 | 2.298e-07 | 7.487e-03 | 3.259e+04
0.25 | 1.328e-09 | 5.436e-03 | 4.095e+06
0.30 | 7.522e-12 | 4.177e-03 | 5.553e+08
crossover gap: 0.0862 Ry = 1.173 eV
activation / k_B T at crossover: 9.077
crossover gap, phonon J halved: 0.0944 Ry
crossover gap, phonon J doubled: 0.0779 Ry
ALL CHECKS PASSED
```
